# Spin Correlations in Decay Trees from Density and Decay Matrices: test program

```python
"""Collins-Knowles-Richardson spin-correlation algorithm.
Result under test: drawing decays one at a time, with spin density matrices
rho passed down and decay matrices Gamma passed back, reproduces the full
squared amplitude of the decay tree, at two proposals per spin-1/2 decay.
Model: e- e+ -> photon* -> F Fbar, then chains F -> F' photon -> ...
rho_ab = M_a M_b*, Gamma_ab = D_a D_b*; conditional density = rho:Gamma / w.
n: direction of the daughter fermion in the parent rest frame.
alpha: decay asymmetry; c: cosine between successive daughter directions.
Momenta in units of m c, energies in m c^2, m = lightest fermion mass.
Common coupling factors cancel in all normalised densities."""
import itertools
import numpy as np

rng = np.random.default_rng(20)
metric = np.array([1.0, -1.0, -1.0, -1.0])
sigma = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
one2, one4 = np.eye(2), np.eye(4)
gam = np.array([np.kron(sigma[2], one2)]
               + [np.kron(1j * sigma[1], s) for s in sigma])
gamma5 = 1j * gam[0] @ gam[1] @ gam[2] @ gam[3]
BEAM = 5.0
MASSES = [3.0, 2.0, 1.0]
COUPLINGS = [(1.0, 1 / 3), (1.0, 0.5)]


def slash(p):
    return ((p * metric) @ gam.reshape(4, 16)).reshape(p.shape[:-1] + (4, 4))


def dagger(x):
    return np.swapaxes(x.conj(), -1, -2)


def spinor(p, mass, kind):
    """Columns are the two spin states; kind +1 particle, -1 antiparticle."""
    matrix = kind * slash(p) + mass * one4
    columns = matrix[..., :, :2] if kind > 0 else matrix[..., :, 2:]
    return columns / np.sqrt(p[..., 0] + mass)[..., None, None]


def bar(psi):
    return dagger(psi) @ gam[0]


def unit_trace(x):
    return x / np.trace(x, axis1=-2, axis2=-1)[..., None, None]


def directions(size):
    v = rng.normal(size=(size, 3))
    return v / np.linalg.norm(v, axis=1)[:, None]


def boost(q, parent, mass):
    """Canonical boost from the parent rest frame to the laboratory."""
    dot = np.sum(q[:, 1:] * parent[:, 1:], axis=1)
    energy = (parent[:, 0] * q[:, 0] + dot) / mass
    factor = dot / (mass * (parent[:, 0] + mass)) + q[:, 0] / mass
    return np.column_stack([energy, q[:, 1:] + factor[:, None] * parent[:, 1:]])


def two_body(parent, m, m1, n):
    k = (m * m - m1 * m1) / (2 * m)
    fermion = np.column_stack([np.full(len(n), m - k), k * n])
    photon = np.column_stack([np.full(len(n), k), -k * n])
    return boost(fermion, parent, m), boost(photon, parent, m)


def chiral(coupling, kind):
    a, b = coupling
    if kind > 0:
        return a * one4 + b * gamma5
    return np.conj(a) * one4 - np.conj(b) * gamma5


def rate_constant(m, m1, coupling):
    return 2 * (m*m - m1*m1)**2 * (abs(coupling[0])**2 + abs(coupling[1])**2)


def asymmetry(coupling):
    a, b = coupling
    return 2 * np.real(a * np.conj(b)) / (abs(a)**2 + abs(b)**2)


def decay_amplitude(parent, child, photon, m, m1, coupling, kind):
    """Indices: event, parent spin, daughter spin, photon polarisation."""
    khat = photon[:, 1:] / photon[:, :1]
    axis = np.where(np.abs(khat[:, 2:]) < 0.9, [[0., 0., 1.]], [[1., 0., 0.]])
    e1 = np.cross(khat, axis)
    e1 /= np.linalg.norm(e1, axis=1)[:, None]
    eps = np.zeros((len(parent), 2, 4))
    eps[:, 0, 1:], eps[:, 1, 1:] = e1, np.cross(khat, e1)
    start, end = spinor(parent, m, kind), spinor(child, m1, kind)
    left, right = (end, start) if kind > 0 else (start, end)
    x = slash(photon) @ (chiral(coupling, kind) @ right)
    amp = bar(left)[:, None] @ (slash(eps) @ x[:, None])
    return amp.transpose(0, 3, 2, 1) if kind > 0 else amp.transpose(0, 2, 3, 1)


K1, K2 = np.array([BEAM, 0, 0, BEAM]), np.array([BEAM, 0, 0, -BEAM])


def hard_amplitude(p, q, mass):
    """Indices: event, beam spins, F spin, Fbar spin."""
    vbar, u = bar(spinor(K2, 0.0, -1)), spinor(K1, 0.0, 1)
    current = np.array([(vbar @ g @ u).ravel() for g in gam]).T
    return (bar(spinor(p, mass, 1))[:, None] @ slash(current)[None]
            @ spinor(q, mass, -1)[:, None])


def pair_momenta(n, mass):
    k = np.sqrt(BEAM**2 - mass**2)
    energy = np.full(len(n), BEAM)
    return np.column_stack([energy, k * n]), np.column_stack([energy, -k * n])


def develop(parent, rho, level, masses, couplings, kind, log):
    """Draw a decay, develop its daughter, return the decay matrix."""
    size, m, m1 = len(parent), masses[level], masses[level + 1]
    n, density = np.empty((size, 3)), np.empty(size)
    child, photon = np.empty((size, 4)), np.empty((size, 4))
    amp = np.empty((size, 2, 2, 2), complex)
    pending, tries = np.arange(size), 0
    while pending.size:
        trial = directions(pending.size)
        p1, k = two_body(parent[pending], m, m1, trial)
        d = decay_amplitude(parent[pending], p1, k, m, m1,
                            couplings[level], kind)
        value = np.einsum('nab,nasl,nbsl->n', rho[pending], d, d.conj()).real
        bound = np.sum(np.abs(d)**2, axis=(1, 2, 3))
        assert np.all(value <= bound * (1 + 1e-9))
        tries += pending.size
        ok = rng.random(pending.size) * bound < value
        done = pending[ok]
        n[done], child[done], photon[done] = trial[ok], p1[ok], k[ok]
        amp[done] = d[ok]
        density[done] = value[ok] / rate_constant(m, m1, couplings[level])
        pending = pending[~ok]
    log.append(dict(n=n, child=child, photon=photon, rho=rho,
                    density=density, tries=tries))
    if level + 2 < len(masses):
        rho_child = unit_trace(np.einsum('nab,nasl,nbtl->nst',
                                         rho, amp, amp.conj()))
        back = develop(child, rho_child, level + 1, masses, couplings, kind, log)
    else:
        back = np.broadcast_to(one2 / 2, (size, 2, 2))
    return unit_trace(np.einsum('nasl,nbtl,nst->nab', amp, amp.conj(), back))


def generate(size, masses, couplings, feedback=True):
    n = directions(3 * size + 100)
    p, q = pair_momenta(n, masses[0])
    total = np.sum(np.abs(hard_amplitude(p, q, masses[0]))**2, axis=(1, 2, 3))
    bound = 8 * (2 * BEAM)**4
    assert np.all(total <= bound * (1 + 1e-9))
    keep = np.flatnonzero(rng.random(len(n)) * bound < total)[:size]
    assert len(keep) == size
    p, q, n = p[keep], q[keep], n[keep]
    hard = hard_amplitude(p, q, masses[0])
    part, anti = [], []
    rho = unit_trace(np.einsum('nesr,netr->nst', hard, hard.conj()))
    back = develop(p, rho, 0, masses, couplings, 1, part)
    used = back if feedback else np.broadcast_to(one2 / 2, back.shape)
    rho = unit_trace(np.einsum('nesr,netq,nst->nrq', hard, hard.conj(), used))
    develop(q, rho, 0, masses, couplings, -1, anti)
    return dict(p=p, q=q, hard=hard, total=total[keep], part=part, anti=anti,
                back=back, cos_theta=n[:, 2])


def chain_block(momenta, photons, masses, couplings, kind):
    """Spin-summed Dirac string of one line; photon sum by minus the metric."""
    block = slash(momenta[-1]) + kind * masses[-1] * one4
    for j in reversed(range(len(photons))):
        ks, total = slash(photons[j]), 0
        for mu in range(4):
            v = 0.5 * (gam[mu] @ ks - ks @ gam[mu]) @ chiral(couplings[j], kind)
            vadj = gam[0] @ dagger(v) @ gam[0]
            term = vadj @ block @ v if kind > 0 else v @ block @ vadj
            total = total - metric[mu] * term
        prop = slash(momenta[j]) + kind * masses[j] * one4
        block = prop @ total @ prop
    return block


def full_square(part, anti, masses, couplings):
    a = chain_block(*part, masses, couplings, 1)
    b = chain_block(*anti, masses, couplings, -1)
    result = 0
    for mu, nu in itertools.product(range(4), repeat=2):
        lepton = np.trace(slash(K2) @ gam[mu] @ slash(K1) @ gam[nu])
        trace = np.trace(gam[nu] @ a @ gam[mu] @ b, axis1=1, axis2=2)
        result = result + metric[mu] * metric[nu] * lepton * trace
    return result.real


def event_ratio(ev, masses, couplings, count=200):
    """Full trace divided by the density claimed by the algorithm."""
    lines, claim = [], ev['total'][:count].copy()
    for start, log in ((ev['p'], ev['part']), (ev['q'], ev['anti'])):
        lines.append(([start[:count]] + [r['child'][:count] for r in log],
                      [r['photon'][:count] for r in log]))
        for j, r in enumerate(log):
            claim *= r['density'][:count] * rate_constant(
                masses[j], masses[j + 1], couplings[j])
    return full_square(*lines, masses, couplings) / claim


def dot4(x, y):
    return np.sum(x * y * metric, axis=1)


def helicity_cosine(child, k1, k2, m1):
    return 1 - dot4(k1, k2) * m1**2 / (dot4(child, k1) * dot4(child, k2))


def correlation(hard):
    """C_ij = <sigma_i(F) sigma_j(Fbar)> in canonical rest frames."""
    c = -np.einsum('nesr,ist,jrq,netq->nij', hard.conj(), sigma,
                   sigma.conj(), hard, optimize=True).real
    return c / np.sum(np.abs(hard)**2, axis=(1, 2, 3))[:, None, None]


# Decay matrix of a moving parent, with a complex coupling, for both kinds.
test_coupling = (1.0, 0.5 + 0.4j)
n = directions(50)
parent = pair_momenta(directions(50), 3.0)[0]
child, photon = two_body(parent, 3.0, 2.0, n)
w = rate_constant(3.0, 2.0, test_coupling)
expected = w * (one2 + asymmetry(test_coupling)
                * np.einsum('ni,iab->nab', n, sigma))
for kind in (1, -1):
    d = decay_amplitude(parent, child, photon, 3.0, 2.0, test_coupling, kind)
    matrix = np.einsum('nasl,nbsl->nab', d, d.conj())
    if kind > 0:
        matrix = matrix.transpose(0, 2, 1)
    assert np.allclose(matrix, expected, rtol=1e-9, atol=1e-9 * w)

# Isotropic average of the decay matrix, by an exact octahedral rule.
octa = np.vstack([np.eye(3), -np.eye(3)])
fixed = np.repeat(parent[:1], 6, axis=0)
child, photon = two_body(fixed, 3.0, 2.0, octa)
for kind in (1, -1):
    d = decay_amplitude(fixed, child, photon, 3.0, 2.0, test_coupling, kind)
    average = np.einsum('nasl,nbsl->ab', d, d.conj()) / 6
    assert np.allclose(average, w * one2, atol=1e-9 * w)

alpha1, alpha2 = [asymmetry(c) for c in COUPLINGS]
predicted = np.array([-alpha1**2 / 9, -alpha1 * alpha2 / 3, -alpha2**2 / 81])
gamma_f = BEAM / MASSES[0]
print("fermion masses (m):", *MASSES)
print(f"beam energy (m c^2): {BEAM:.1f}; F Lorentz factor: {gamma_f:.5f}")
for j, cpl in enumerate(COUPLINGS):
    print(f"step {j+1}: a={cpl[0]:.4f} b={cpl[1]:.4f} "
          f"alpha={asymmetry(cpl):.4f}")

# Exact moments of the full trace at one production angle.
theta = np.pi / 3
index = np.array(list(itertools.product(range(6), repeat=4)))
hard_n = np.tile([np.sin(theta), 0, np.cos(theta)], (len(index), 1))
p, q = pair_momenta(hard_n, MASSES[0])
lines, cosines = [], []
for start, columns in ((p, (0, 1)), (q, (2, 3))):
    momenta, photons = [start], []
    for j, column in enumerate(columns):
        c1, k1 = two_body(momenta[-1], MASSES[j], MASSES[j + 1],
                          octa[index[:, column]])
        momenta.append(c1)
        photons.append(k1)
    lines.append((momenta, photons))
    cosines.append(helicity_cosine(momenta[1], *photons, MASSES[1]))
square = full_square(*lines, MASSES, COUPLINGS)
nn = np.sum(octa[index[:, 0]] * octa[index[:, 2]], axis=1)
exact = np.array([np.mean(square * f) / np.mean(square)
                  for f in (nn, cosines[0], nn * cosines[0] * cosines[1])])
assert np.allclose(exact, predicted, atol=1e-9)
hard = hard_amplitude(p[:1], q[:1], MASSES[0])
S = np.sum(np.abs(hard)**2)
norm = S * np.prod([rate_constant(MASSES[j], MASSES[j + 1], COUPLINGS[j])**2
                    for j in range(2)])
assert abs(np.mean(square) / norm - 1) < 1e-9
C = correlation(hard)[0]
assert abs(np.trace(C) - 1) < 1e-10
print(f"production angle for exact averages (deg): {np.degrees(theta):.1f}")
for label, row in zip("xyz", C):
    print(f"spin correlation C, row {label}:", *[f"{x:.5f}" for x in row])
print(f"trace of C: {np.trace(C):.6f}")
print(f"mean full square / (S times rate constants): "
      f"{np.mean(square)/norm:.9f}")

# Event sample from the algorithm.
SIZE = 40000
ev = generate(SIZE, MASSES, COUPLINGS)
shape = 4 * (2 * BEAM)**4 * (1 + ev['cos_theta']**2
                            + (1 - ev['cos_theta']**2) / gamma_f**2)
assert np.allclose(ev['total'], shape, rtol=1e-9)
ratio = event_ratio(ev, MASSES, COUPLINGS)
assert np.max(np.abs(ratio - 1)) < 1e-8


def observables(event):
    a, b = event['part'], event['anti']
    ca = helicity_cosine(a[0]['child'], a[0]['photon'], a[1]['photon'], MASSES[1])
    cb = helicity_cosine(b[0]['child'], b[0]['photon'], b[1]['photon'], MASSES[1])
    dot = np.sum(a[0]['n'] * b[0]['n'], axis=1)
    return np.array([dot, ca, dot * ca * cb])


obs = observables(ev)
part, anti = ev['part'], ev['anti']
n1, c1 = part[0]['n'], obs[1]
pol_child = np.einsum('nab,iba->ni', part[1]['rho'], sigma).real
h = np.einsum('nab,iab->ni', ev['back'], sigma).real
h_formula = n1 * ((alpha1 - alpha2*c1) / (1 - alpha1*alpha2*c1))[:, None]
pol_anti = -np.einsum('nab,iba->ni', anti[0]['rho'], sigma.conj()).real
assert np.allclose(h, h_formula, atol=1e-8)
assert np.allclose(pol_anti, np.einsum('ni,nij->nj', h, correlation(ev['hard'])),
                   atol=1e-8)
assert np.allclose(part[0]['density'], 1, atol=1e-8)
assert np.allclose(np.linalg.norm(pol_child, axis=1), alpha1, atol=1e-8)
assert np.allclose(part[1]['density'],
                   1 + alpha2 * np.sum(pol_child * part[1]['n'], axis=1), atol=1e-8)
assert np.allclose(part[1]['density'], 1 - alpha1 * alpha2 * c1, atol=1e-8)
assert np.allclose(anti[0]['density'],
                   1 - alpha1 * np.sum(pol_anti * anti[0]['n'], axis=1), atol=1e-8)
# Polarisation transfer along n for an already polarised antiparticle parent.
pn = np.sum(pol_anti * anti[0]['n'], axis=1)
pol_next = -np.einsum('nab,iba->ni', anti[1]['rho'], sigma.conj()).real
transfer = -(-alpha1 + pn) / (1 - alpha1 * pn)
assert np.allclose(np.linalg.norm(pol_next, axis=1), np.abs(transfer), atol=1e-8)
cbar = helicity_cosine(anti[0]['child'], anti[0]['photon'],
                       anti[1]['photon'], MASSES[1])
assert np.allclose(anti[1]['density'], 1 - alpha2 * transfer * cbar, atol=1e-8)


def show(label, values):
    print(label + ":", *[f"{x:.5f}" for x in np.atleast_1d(values)])


print("one event (vectors in canonical rest frames, dimensionless):")
show("  cos(production angle)", ev['cos_theta'][0])
show("  direction n of F'", n1[0])
show("  polarisation of F'", pol_child[0])
show("  direction of F'' in F' rest frame", part[1]['n'][0])
show("  helicity cosine c of F''", c1[0])
show("  vector h of returned decay matrix", h[0])
show("  polarisation passed to Fbar", pol_anti[0])
show("  direction of Fbar'", anti[0]['n'][0])
show("  polarisation of Fbar'", pol_next[0])
show("  direction of Fbar'' in Fbar' rest frame", anti[1]['n'][0])
four = [r['density'][0] for r in part + anti]
show("  four conditional densities (isotropic = 1)", four)
show("  their product", np.prod(four))
print(f"  full trace / algorithm density: {ratio[0]:.10f}")
print(f"largest deviation of that ratio from 1, {len(ratio)} events: "
      f"{np.max(np.abs(ratio-1)):.1e}")

control = generate(20000, MASSES, COUPLINGS, feedback=False)
obs0 = observables(control)
names = ("<n.nbar>", "<c>", "<n.nbar c cbar>")
print(f"events: {SIZE} with returned decay matrix, {obs0.shape[1]} without")
for j, name in enumerate(names):
    mean, error = obs[j].mean(), obs[j].std() / np.sqrt(SIZE)
    mean0, error0 = obs0[j].mean(), obs0[j].std() / np.sqrt(obs0.shape[1])
    assert abs(mean - predicted[j]) < 5 * error
    assert abs(mean0 - (predicted[j] if j == 1 else 0)) < 5 * error0
    print(f"{name}: formula {predicted[j]:.5f}, exact rule {exact[j]:.5f}")
    print(f"  sampled {mean:.5f} +- {error:.5f}; "
          f"no return {mean0:.5f} +- {error0:.5f}")

# Number of proposals for longer chains, and correctness of their densities.
print("decays, proposals per event, whole-event rejection, ratio error:")
for length in (1, 2, 4, 8):
    masses = np.linspace(3.0, 1.0, length + 1)
    couplings = [COUPLINGS[j % 2] for j in range(length)]
    count, decays = 4000, 2 * length
    long_ev = generate(count, masses, couplings)
    proposals = sum(r['tries'] for r in long_ev['part'] + long_ev['anti']) / count
    # A geometric law with acceptance 1/2 has variance 2 for each decay.
    assert abs(proposals - 2 * decays) < 5 * np.sqrt(2 * decays / count)
    deviation = np.max(np.abs(event_ratio(long_ev, masses, couplings) - 1))
    assert deviation < 1e-6
    print(f"  {decays:2d}  {proposals:.3f}  {2**decays}  {deviation:.1e}")


# Branching tree: a (spin 1) -> c d, then c and d decay, then b decays.
def complete_decay(outcomes, parent_dim, *children):
    rows = outcomes * int(np.prod(children))
    x = rng.normal(size=(rows, parent_dim)) + 1j * rng.normal(size=(rows, parent_dim))
    iso = np.linalg.qr(x)[0].reshape((outcomes,) + children + (parent_dim,))
    return np.moveaxis(iso, -1, 1)


M = rng.normal(size=(2, 3, 2)) + 1j * rng.normal(size=(2, 3, 2))
A, B = complete_decay(3, 3, 2, 2), complete_decay(2, 2, 2)
Cd, Dd = complete_decay(2, 2, 1), complete_decay(2, 2, 1)
amplitude = np.einsum('eab,xacd,ycf,zdg,wbh->xyzwefgh', M, A, Cd, Dd, B,
                      optimize=True)
full = np.sum(np.abs(amplitude)**2, axis=(4, 5, 6, 7)) / np.sum(np.abs(M)**2)
scheme = np.empty(full.shape)
for x, y, z, v in np.ndindex(full.shape):
    a, b, c, d = A[x], B[v], Cd[y], Dd[z]
    rho_a = unit_trace(np.einsum('eab,eAb->aA', M, M.conj()))
    prob = np.einsum('aA,acd,Acd->', rho_a, a, a.conj()).real
    rho_c = unit_trace(np.einsum('aA,acd,ACd->cC', rho_a, a, a.conj()))
    back_c, back_d = c @ c.conj().T, d @ d.conj().T
    prob *= np.sum(rho_c * back_c).real
    back_c = unit_trace(back_c)
    rho_d = unit_trace(np.einsum('aA,acd,ACD,cC->dD', rho_a, a, a.conj(), back_c))
    prob *= np.sum(rho_d * back_d).real
    back_a = unit_trace(np.einsum('acd,ACD,cC,dD->aA', a, a.conj(),
                                  back_c, unit_trace(back_d)))
    rho_b = unit_trace(np.einsum('eab,eAB,aA->bB', M, M.conj(), back_a))
    scheme[x, y, z, v] = prob * np.sum(rho_b * (b @ b.conj().T)).real
branch_error = np.max(np.abs(scheme - full))
assert branch_error < 1e-12 and abs(scheme.sum() - 1) < 1e-12

# Keeping only one outcome of c inside its decay step is not a valid cut.
kept_given_x = scheme[:, 0].sum(axis=(1, 2)) / scheme.sum(axis=(1, 2, 3))
inside = scheme[:, 0] / kept_given_x[:, None, None]
after = full[:, 0] / full[:, 0].sum()
distance = 0.5 * np.sum(np.abs(inside - after))
assert distance > 1e-3
print(f"branching tree: {full.size} outcomes, total probability "
      f"{scheme.sum():.10f}")
print(f"branching tree: largest probability error {branch_error:.1e}")
print(f"cut inside a decay: total variation distance {distance:.4f}")
print("checks complete")
```

Printed output:

```
fermion masses (m): 3.0 2.0 1.0
beam energy (m c^2): 5.0; F Lorentz factor: 1.66667
step 1: a=1.0000 b=0.3333 alpha=0.6000
step 2: a=1.0000 b=0.5000 alpha=0.8000
production angle for exact averages (deg): 60.0
spin correlation C, row x: 0.35526 -0.00000 0.15953
spin correlation C, row y: -0.00000 -0.31579 -0.00000
spin correlation C, row z: 0.15953 -0.00000 0.96053
trace of C: 1.000000
mean full square / (S times rate constants): 1.000000000
one event (vectors in canonical rest frames, dimensionless):
  cos(production angle): 0.88902
  direction n of F': -0.66666 0.74172 0.07354
  polarisation of F': 0.42713 -0.39437 -0.14845
  direction of F'' in F' rest frame: 0.52535 -0.77605 0.34892
  helicity cosine c of F'': -0.79774
  vector h of returned decay matrix: -0.59690 0.66410 0.06585
  polarisation passed to Fbar: 0.04549 -0.04498 0.05069
  direction of Fbar': 0.07524 0.98330 -0.16573
  polarisation of Fbar': 0.07935 0.59300 -0.19923
  direction of Fbar'' in Fbar' rest frame: 0.25372 -0.91506 0.31350
  four conditional densities (isotropic = 1): 1.00000 1.38292 1.02952 1.46797
  their product: 2.09001
  full trace / algorithm density: 1.0000000000
largest deviation of that ratio from 1, 200 events: 5.0e-15
events: 40000 with returned decay matrix, 20000 without
<n.nbar>: formula -0.04000, exact rule -0.04000
  sampled -0.03977 +- 0.00286; no return -0.00066 +- 0.00408
<c>: formula -0.16000, exact rule -0.16000
  sampled -0.15900 +- 0.00278; no return -0.15810 +- 0.00391
<n.nbar c cbar>: formula -0.00790, exact rule -0.00790
  sampled -0.00751 +- 0.00096; no return -0.00249 +- 0.00135
decays, proposals per event, whole-event rejection, ratio error:
   2  4.060  4  2.2e-15
   4  8.069  16  4.7e-15
   8  16.062  256  8.2e-15
  16  32.174  65536  1.9e-14
branching tree: 24 outcomes, total probability 1.0000000000
branching tree: largest probability error 1.4e-16
cut inside a decay: total variation distance 0.0381
checks complete
```
